# Collapse Time of Two Opposite Screw Threads: verification in Python

```python
# Result under test: two opposite parallel screw dislocations, both mobile,
# collapse from separation r in the time  t = pi r^2 / (2 M mu b^2).
# mu: shear modulus, b: Burgers vector length, M: velocity per (force/length).
# Assumed: straight infinite lines, linear drag, no threshold, no inertia.
# Further tests cover cubic anisotropy, a free surface, a constant extra force,
# inertia and power-law glide, which size the errors in a Ge film example.
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import quad, solve_ivp

Z_AXIS = np.array([0.0, 0.0, 1.0])


def screw_stress(x, y, burgers=1.0, mu=1.0):
    """Antiplane stresses (xz, yz) of a screw at the origin."""
    factor = mu * burgers / (2 * np.pi * (x * x + y * y))
    return -factor * y, factor * x


def peach_koehler(stress, burgers_vector):
    return np.cross(stress @ burgers_vector, Z_AXIS)


def force_on_second(dx, dy):
    """Force per length on a screw -1 at (dx, dy) from a screw +1 at 0."""
    sxz, syz = screw_stress(dx, dy)
    stress = np.array([[0, 0, sxz], [0, 0, syz], [sxz, syz, 0]])
    return peach_koehler(stress, -Z_AXIS)[:2]


# --- Field of a screw, in a medium with two antiplane moduli ---
x, y, r, z = sp.symbols("x y r z", positive=True)
Cx, Cy, bs = sp.symbols("C_x C_y b", positive=True)
lam = sp.sqrt(Cx / Cy)
u = bs / (2 * sp.pi) * sp.atan(lam * y / x)
assert sp.simplify(Cx * sp.diff(u, x, 2) + Cy * sp.diff(u, y, 2)) == 0
radial_pull = sp.simplify(-y * Cx * sp.diff(u, x) + x * Cy * sp.diff(u, y))
assert sp.simplify(radial_pull - bs * sp.sqrt(Cx * Cy) / (2 * sp.pi)) == 0
grad = sp.lambdify((x, y, Cx, Cy, bs), (sp.diff(u, x), sp.diff(u, y)))


def circuit_integrand(angle):
    ux, uy = grad(np.cos(angle), np.sin(angle), 1.7, 0.9, 1.0)
    return -np.sin(angle) * ux + np.cos(angle) * uy


assert abs(quad(circuit_integrand, 0, 2 * np.pi)[0] - 1) < 1e-8


# --- Interaction energy by area integration against work of the force ---
def interaction_energy(separation):
    step = 0.02
    rho = np.exp((np.arange(-100, 200) + 0.5) * step)[:, None]
    angle = np.linspace(0, 2 * np.pi, 4096, endpoint=False)[None, :]
    px, py = rho * np.cos(angle), rho * np.sin(angle)
    a1, a2 = screw_stress(px, py)
    c1, c2 = screw_stress(px - separation, py, burgers=-1.0)
    return np.sum((a1 * c1 + a2 * c2) * rho**2) * step * 2 * np.pi / 4096


d_near, d_far = 1.0, np.exp(0.5)
energy_rise = interaction_energy(d_far) - interaction_energy(d_near)
work = quad(lambda d: -force_on_second(d, 0.0)[0], d_near, d_far)[0]
assert abs(energy_rise / work - 1) < 1e-8
assert abs(work - np.log(d_far / d_near) / (2 * np.pi)) < 1e-10


# --- Motion of both lines in the plane against the collapse law ---
def simulate_pair(M1, M2, start, stop):
    def rate(t, p):
        f2 = force_on_second(p[2] - p[0], p[3] - p[1])
        return np.concatenate([-M1 * f2, M2 * f2])

    def reached(t, p):
        return np.hypot(p[2] - p[0], p[3] - p[1]) - stop

    reached.terminal = True
    p0 = [0.0, 0.0, start * np.cos(0.7), start * np.sin(0.7)]
    return solve_ivp(rate, (0, 100), p0, method="DOP853", rtol=1e-10,
                     atol=1e-12, events=reached, dense_output=True)


def collapse_time(separation, mobility, modulus, burgers):
    return np.pi * separation**2 / (2 * mobility * modulus * burgers**2)


for M1, M2 in [(1.0, 1.0), (1.0, 0.0), (0.4, 1.0)]:
    start, stop = 1.3, 0.065
    run = simulate_pair(M1, M2, start, stop)
    full = collapse_time(start, (M1 + M2) / 2, 1.0, 1.0)
    predicted = full * (1 - (stop / start) ** 2)
    assert abs(run.t_events[0][0] / predicted - 1) < 1e-6
    p = run.sol(full / 2)
    assert abs(np.hypot(p[2] - p[0], p[3] - p[1]) / start - 0.5**0.5) < 1e-6

# --- Inertia: delay after release from rest, scaled units ---
inertia = 1e-4


def inertial_rate(t, s):
    return [s[1], (-0.5 / s[0] - s[1]) / inertia]


def inertial_stop(t, s):
    return s[0] - 0.1


inertial_stop.terminal = True
run = solve_ivp(inertial_rate, (0, 2), [1.0, 0.0], method="Radau",
                rtol=1e-9, atol=1e-11, events=inertial_stop)
delay = run.t_events[0][0] - 0.99
# The tolerance covers terms of second order in the inertia parameter.
assert abs(delay / (inertia * (1 + np.log(10))) - 1) < 0.02


# --- Constant extra force, as a fraction c of the initial attraction ---
def extra_force_factor(c):
    return 2 * (c - np.log1p(c)) / c**2


for c in (-0.6, -0.2, 0.3):
    direct = quad(lambda s: 2 * s / (1 + c * s), 0, 1)[0]
    assert abs(direct / extra_force_factor(c) - 1) < 1e-8

# --- Free surface normal to the screw ---
u_surf = bs / (2 * sp.pi * r) * (sp.sqrt(r**2 + z**2) - z)
balance = (sp.diff(u_surf, r, 2) + sp.diff(u_surf, r) / r
           - u_surf / r**2 + sp.diff(u_surf, z, 2))
assert sp.simplify(balance) == 0
shear = bs / (2 * sp.pi * r) + sp.diff(u_surf, z)
assert sp.simplify(shear.subs(z, 0)) == 0
local_factor = sp.lambdify((r, z), sp.simplify(shear * 2 * sp.pi * r / bs))


def surface_force_factor(q):
    return np.sqrt(1 + q * q) - q


def surface_time_factor(q):
    return 2 * ((1 + q * q) ** 1.5 - 1 + q**3) / (3 * q * q)


for q in (0.05, 0.5, 2.0):
    mean = quad(lambda depth: local_factor(q, depth), 0, 1)[0]
    assert abs(mean / surface_force_factor(q) - 1) < 1e-7
    slow = quad(lambda s: 2 * s / surface_force_factor(q * s), 0, 1)[0]
    assert abs(slow / surface_time_factor(q) - 1) < 1e-7

# --- Equal biaxial film stress does not push a screw along the normal ---
biaxial = np.diag([1.0, 1.0, 0.0])
assert np.linalg.norm(peach_koehler(biaxial, Z_AXIS)) < 1e-14
assert np.linalg.norm(peach_koehler(biaxial, np.array([1.0, 0, 1]))) > 0.5

# --- Example: Ge (110) film, rough typical material values ---
C11, C12, C44 = 129e9, 48e9, 67e9
lattice, poisson, density = 0.566e-9, 0.2, 5300.0
T, Q_eV, exponent = 800.0, 1.6, 1.7
v_ref, tau_ref = 1e-6, 10e6
r0, h = 100e-9, 2000e-9
tau_friction, core_width = 5e6, 5e-9

eye = np.eye(3)
cubic = (C12 * np.einsum("ij,kl->ijkl", eye, eye)
         + C44 * (np.einsum("ik,jl->ijkl", eye, eye)
                  + np.einsum("il,jk->ijkl", eye, eye))
         + (C11 - C12 - 2 * C44)
         * np.einsum("in,jn,kn,ln->ijkl", eye, eye, eye, eye))
axes = np.array([[0, 0, 1], [2**-0.5, -(2**-0.5), 0],
                 [2**-0.5, 2**-0.5, 0]])
C = np.einsum("ai,bj,ck,dl,ijkl->abcd", axes, axes, axes, axes, cubic)
for i in (0, 1):
    for pair in [(0, 0), (1, 1), (2, 2), (0, 1), (1 - i, 2)]:
        assert abs(C[i, 2, pair[0], pair[1]]) < 1e-6 * C44
K = np.sqrt(C[0, 2, 0, 2] * C[1, 2, 1, 2])
assert abs(K / np.sqrt(C44 * (C11 - C12) / 2) - 1) < 1e-12
mu_voigt = (C11 - C12 + 3 * C44) / 5

b = lattice / np.sqrt(2)
M = v_ref / (tau_ref * b)


def pair_stress(separation):
    return K * b / (2 * np.pi * separation)


tau0 = pair_stress(r0)
f0 = tau0 * b
t_c = collapse_time(r0, M, K, b)
scaled = quad(lambda s: r0 / (2 * M * b * pair_stress(s * r0)), 0, 1)[0]
assert abs(scaled / t_c - 1) < 1e-8

# Power-law glide, matched to the linear law at the reference stress.
r_ref = K * b / (2 * np.pi * tau_ref)
power_factor = 2 / (exponent + 1) * (r0 / r_ref) ** (exponent - 1)
power_time = quad(lambda s: r0 / (2 * v_ref * (pair_stress(s * r0)
                                             / tau_ref) ** -(-exponent)),
                  0, 1)[0]
assert abs(power_time / t_c / power_factor - 1) < 1e-6

q = r0 / h
line_energy = K * b**2 / (4 * np.pi * (1 - poisson)) * np.log(2 * h / b)
c_base = line_energy / h / f0
c_friction = tau_friction / tau0
kT = k_B * T
r_linear = K * b**4 / (2 * np.pi * kT)
heat = Q_eV * e_charge / k_B
cooler = np.exp(heat * (1 / (T - 10) - 1 / T))
hotter = np.exp(heat * (1 / (T + 10) - 1 / T))
mass = density * b**2 * np.log(r0 / b) / (4 * np.pi)
wander = kT / (K * b**2 * h / (2 * np.pi))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical values for Ge)")
show("C11", C11 / 1e9, "GPa")
show("C12", C12 / 1e9, "GPa")
show("C44", C44 / 1e9, "GPa")
show("lattice parameter", lattice * 1e9, "nm")
show("Poisson ratio", poisson)
show("mass density", density, "kg/m3")
show("temperature", T, "K")
show("glide activation energy", Q_eV, "eV")
show("reference glide speed", v_ref * 1e9, "nm/s")
show("reference stress", tau_ref / 1e6, "MPa")
show("initial separation", r0 * 1e9, "nm")
show("film thickness", h * 1e9, "nm")
print("MAIN RESULT")
show("screw modulus K", K / 1e9, "GPa")
show("Burgers vector b", b * 1e9, "nm")
show("mobility M", M, "1/(Pa s)")
show("initial force per length", f0, "N/m")
show("initial pair stress", tau0 / 1e6, "MPa")
show("initial speed of each thread", M * f0 * 1e9, "nm/s")
show("collapse time", t_c * 1e3, "ms")
show("collapse time converted", t_c, "s")
show("separation at half the time", r0 * 0.5**0.5 * 1e9, "nm")
show("collapse time, one thread pinned", 2 * t_c * 1e3, "ms")
print("NEGLECTED EFFECTS (time factor = corrected time / model time)")
show("surface: initial force factor", surface_force_factor(q))
show("surface, rigid threads: time factor", surface_time_factor(q))
show("base segment: rough mean force / initial attraction", c_base, "", 3)
show("base segment helping, rigid threads: time factor", extra_force_factor(c_base), "", 3)
show("base segment opposing, rigid threads: time factor", extra_force_factor(-c_base), "", 3)
show("trial friction stress", tau_friction / 1e6, "MPa")
show("friction: time factor", extra_force_factor(-c_friction), "", 3)
show("friction: largest r that collapses",
     K * b / (2 * np.pi * tau_friction) * 1e9, "nm", 3)
show("rough stress exponent", exponent)
show("separation at reference stress", r_ref * 1e9, "nm", 3)
show("power-law glide: time factor", power_factor, "", 3)
show("separation where tau b^3 = kT", r_linear * 1e9, "nm", 3)
show("share of time inside it", 100 * (r_linear / r0) ** 2, "%", 2)
show("10 K cooler: time factor", cooler, "", 3)
show("10 K hotter: time factor", hotter, "", 3)
show("Voigt shear modulus", mu_voigt / 1e9, "GPa")
show("time factor if Voigt modulus is used", K / mu_voigt, "", 3)
show("trial core splitting width", core_width * 1e9, "nm")
show("share of time inside core width", 100 * (core_width / r0) ** 2, "%", 2)
show("speed at core width", M * b * pair_stress(core_width) * 1e9, "nm/s", 3)
show("inertial time / collapse time", mass * M / t_c, "", 2)
show("thermal energy / pair energy scale", wander, "", 2)
print("all assertions hold")
```

It prints:

```
INPUTS (rough typical values for Ge)
C11: 129 GPa
C12: 48 GPa
C44: 67 GPa
lattice parameter: 0.566 nm
Poisson ratio: 0.2
mass density: 5300 kg/m3
temperature: 800 K
glide activation energy: 1.6 eV
reference glide speed: 1000 nm/s
reference stress: 10 MPa
initial separation: 100 nm
film thickness: 2000 nm
MAIN RESULT
screw modulus K: 52.09 GPa
Burgers vector b: 0.4002 nm
mobility M: 0.0002499 1/(Pa s)
initial force per length: 0.01328 N/m
initial pair stress: 33.18 MPa
initial speed of each thread: 3318 nm/s
collapse time: 7.534 ms
collapse time converted: 0.007534 s
separation at half the time: 70.71 nm
collapse time, one thread pinned: 15.07 ms
NEGLECTED EFFECTS (time factor = corrected time / model time)
surface: initial force factor: 0.9512
surface, rigid threads: time factor: 1.034
base segment: rough mean force / initial attraction: 0.288
base segment helping, rigid threads: time factor: 0.842
base segment opposing, rigid threads: time factor: 1.25
trial friction stress: 5 MPa
friction: time factor: 1.11
friction: largest r that collapses: 664 nm
rough stress exponent: 1.7
separation at reference stress: 332 nm
power-law glide: time factor: 0.32
separation where tau b^3 = kT: 19.3 nm
share of time inside it: 3.7 %
10 K cooler: time factor: 1.34
10 K hotter: time factor: 0.751
Voigt shear modulus: 56.4 GPa
time factor if Voigt modulus is used: 0.924
trial core splitting width: 5 nm
share of time inside core width: 0.25 %
speed at core width: 6.64e+04 nm/s
inertial time / collapse time: 1.2e-17
thermal energy / pair energy scale: 4.2e-06
all assertions hold
```
